# Spin coherent states: overlaps, solid-angle phases and resolution of identity: verification in Python

```python
"""Spin coherent states |n>: top eigenvectors of n.J for spin j (hbar = 1).

Results under test:
  |<n|n'>|^2 = ((1 + n.n')/2)^(2j)
  phase of <n1|n2><n2|n3><n3|n1> = exp(i j Omega), Omega = signed solid angle
  (2j+1)/(4 pi) * integral over the sphere of |n><n| = identity for spin j
Symbols: theta, phi = polar angles of n; D = 1 + n1.n2 + n2.n3 + n3.n1;
V = n1.(n2 x n3); Omega > 0 for counterclockwise order seen from outside.
States are found by diagonalization, solid angles by surface quadrature;
the test of the area under an arc uses the component formula and a line
integral instead.
"""
from itertools import permutations
from math import comb

import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm


def spin_matrices(j):
    """Jx, Jy, Jz in the basis m = j, j-1, ..., -j."""
    m = j - np.arange(int(round(2 * j)) + 1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return np.array([(raising + lowering) / 2,
                     (raising - lowering) / 2j,
                     np.diag(m)], dtype=complex)


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def coherent(j, n):
    """Eigenvector of n.J with the largest eigenvalue (arbitrary phase)."""
    values, vectors = np.linalg.eigh(np.tensordot(n, spin_matrices(j), 1))
    assert abs(values[-1] - j) < 1e-10
    return vectors[:, -1]


def component_formula(j, theta, phi):
    twoj = int(round(2 * j))
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    return np.array([np.sqrt(comb(twoj, k)) * c**(twoj - k)
                     * (s * np.exp(1j * phi))**k for k in range(twoj + 1)])


def triple_product(j, triangle):
    a, b, c = [coherent(j, n) for n in triangle]
    return np.vdot(a, b) * np.vdot(b, c) * np.vdot(c, a)


def d_and_v(triangle):
    a, b, c = triangle
    return 1 + a @ b + b @ c + c @ a, a @ np.cross(b, c)


nodes, weights = np.polynomial.legendre.leggauss(120)
nodes, weights = (nodes + 1) / 2, weights / 2


def solid_angle_quadrature(triangle):
    """Flux of r/|r|^3 through the flat triangle with the same corners."""
    a, b, c = triangle
    s, t = np.meshgrid(nodes, nodes, indexing="ij")
    r = (a + s[..., None] * (b - a) + (s * t)[..., None] * (c - b))
    flux = s * (a @ np.cross(b, c)) / np.linalg.norm(r, axis=-1)**3
    return weights @ flux @ weights


def sphere_integral(matrix_of_n, order):
    """Integrate a matrix function of n over the unit sphere."""
    x, w = np.polynomial.legendre.leggauss(order)
    total = 0
    for cos_theta, weight in zip(x, w):
        for phi in 2 * np.pi * np.arange(order) / order:
            n = direction(np.arccos(cos_theta), phi)
            total = total + weight * 2 * np.pi / order * matrix_of_n(n)
    return total


def projector(j, n):
    state = coherent(j, n)
    return np.outer(state, state.conj())


rng = np.random.default_rng(7)
spins = [0.5, 1.0, 1.5, 2.0, 2.5]

# Components and squared overlaps against diagonalization
for j in spins:
    for _ in range(8):
        theta, phi = rng.uniform(0.2, 2.6), rng.uniform(0, 2 * np.pi)
        n, other = direction(theta, phi), rng.normal(size=3)
        other /= np.linalg.norm(other)
        state = coherent(j, n)
        state = state * abs(state[0]) / state[0]
        assert np.allclose(state, component_formula(j, theta, phi), atol=1e-10)
        overlap2 = abs(np.vdot(state, coherent(j, other)))**2
        assert abs(overlap2 - ((1 + n @ other) / 2)**(2 * j)) < 1e-11

# Worked triangles and random ones, kept away from antipodal pairs
deg = np.pi / 180
small = [direction(0, 0), direction(60 * deg, 0),
         direction(90 * deg, 120 * deg)]
large = [direction(80 * deg, p * deg) for p in (0, 120, 240)]
triangles = [small, small[::-1], large, large[::-1]]
while len(triangles) < 24:
    trial = rng.normal(size=(3, 3))
    trial /= np.linalg.norm(trial, axis=1)[:, None]
    a, b, c = trial
    height = abs(a @ np.cross(b, c)) / np.linalg.norm(np.cross(b - a, c - a))
    if height > 0.15 and min(a @ b, b @ c, c @ a) > -0.8:
        triangles.append(trial)

# Triple-product phase against the solid angle from surface quadrature
for triangle in triangles:
    omega = solid_angle_quadrature(triangle)
    D, V = d_and_v(triangle)
    assert abs(omega - 2 * np.arctan2(V, D)) < 1e-8
    assert abs(triple_product(0.5, triangle) - (D + 1j * V) / 4) < 1e-11
    for j in spins:
        product = triple_product(j, triangle)
        assert abs(product / abs(product) - np.exp(1j * j * omega)) < 1e-7

# Rotation along a great circle by less than pi keeps the overlap positive
# and transports the state with no local phase
for j in spins:
    n, axis = direction(0.7, 0.4), direction(0.7 + np.pi / 2, 0.4)
    generator = np.tensordot(axis, spin_matrices(j), 1)
    start = coherent(j, n)
    for alpha in (0.5, 1.5, 2.8):
        moved = expm(-1j * alpha * generator) @ start
        assert abs(np.vdot(start, moved) - np.cos(alpha / 2)**(2 * j)) < 1e-11
        assert abs(np.vdot(moved, generator @ moved)) < 1e-11


def area_under_arc(a, b):
    """Integral of (1 - cos theta) dphi along the shorter arc from a to b."""
    tangent = b - (a @ b) * a
    tangent /= np.linalg.norm(tangent)

    def rate(alpha):
        r = np.cos(alpha) * a + np.sin(alpha) * tangent
        dr = -np.sin(alpha) * a + np.cos(alpha) * tangent
        return (1 - r[2]) * (r[0] * dr[1] - r[1] * dr[0]) / (r[0]**2 + r[1]**2)
    return quad(rate, 0, np.arccos(a @ b), epsabs=1e-11, epsrel=1e-11)[0]


for angles in [(1.0, 0.2, 1.9, 1.7), (2.2, 0.1, 2.0, 2.3), (0.8, 2.0, 1.4, 0.5),
               (60 * deg, 0, 90 * deg, 120 * deg)]:
    bra = component_formula(0.5, *angles[:2])
    ket = component_formula(0.5, *angles[2:])
    arc_area = area_under_arc(direction(*angles[:2]), direction(*angles[2:]))
    assert abs(np.angle(np.vdot(bra, ket)) - arc_area / 2) < 1e-8

# Resolution of identity in the spin-j space
for j in spins:
    dim = int(round(2 * j)) + 1
    integral = sphere_integral(lambda n: projector(j, n), dim + 2)
    assert np.allclose(dim / (4 * np.pi) * integral, np.eye(dim), atol=1e-11)

# In the full space of three spins 1/2 it is the symmetric projector


def cube(n):
    p = projector(0.5, n)
    return np.kron(np.kron(p, p), p)


full_space = 4 / (4 * np.pi) * sphere_integral(cube, 6)
basis = np.eye(8).reshape(2, 2, 2, 8)
symmetrizer = sum(basis.transpose(*p, 3).reshape(8, 8)
                  for p in permutations(range(3))) / 6
assert np.allclose(full_space, symmetrizer, atol=1e-11)
assert not np.allclose(full_space, np.eye(8), atol=0.1)

# Narrowing of the overlap and its Gaussian estimate
separation = 30 * deg
print("Squared overlap at separation 30 deg (dimensionless):")
for j in (0.5, 1.5, 10.0, 50.0):
    value = abs(np.vdot(coherent(j, direction(0, 0)),
                        coherent(j, direction(separation, 0))))**2
    gauss = np.exp(-j * separation**2 / 2)
    correction = -j * separation**4 / 48
    assert abs(np.log(value / gauss) / correction - 1) < 0.03
    print(f"  j = {j:4.1f}: from states {value:.6f}, Gaussian {gauss:.6f}")

j = 1.5
for name, triangle in (("Small triangle", small), ("Large triangle", large)):
    D, V = d_and_v(triangle)
    omega = solid_angle_quadrature(triangle)
    product = triple_product(j, triangle)
    print(f"{name}, j = {j}:")
    for p, q in ((0, 1), (1, 2), (2, 0)):
        dot = triangle[p] @ triangle[q]
        squared = abs(np.vdot(coherent(j, triangle[p]),
                              coherent(j, triangle[q])))**2
        print(f"  n{p+1}.n{q+1} = {dot:.6f}, squared overlap = {squared:.6f}")
    print(f"  D = {D:.6f}, V = {V:.6f} (dimensionless)")
    print(f"  solid angle by quadrature = {omega:.6f} sr")
    print(f"  2 atan2(V, D) = {2*np.arctan2(V, D):.6f} sr")
    print(f"  2 arctan(V/D), principal value = {2*np.arctan(V/D):.6f} sr")
    print(f"  j*Omega = {j*omega:.6f} rad")
    print(f"  triple product = {product.real:.6f} {product.imag:+.6f} i")
    print(f"  modulus = {abs(product):.6f}")
    print(f"  phase in (-pi, pi] = {np.angle(product):.6f} rad")
    wrong = abs(product) * np.exp(2j * j * np.arctan(V / D))
    print(f"  with principal arctan = {wrong.real:.6f} {wrong.imag:+.6f} i")

integral = sphere_integral(lambda n: projector(j, n), 6)
diagonal = ", ".join(f"{x:.6f}" for x in np.diag(integral).real)
off_diagonal = np.max(np.abs(integral - np.diag(np.diag(integral))))
print("Integral of |n><n| over the sphere, j = 1.5:")
print(f"  diagonal elements = {diagonal}")
print(f"  largest off-diagonal element below 1e-11: {off_diagonal < 1e-11}")
print(f"  4 pi/(2j+1) = {4*np.pi/(2*j+1):.6f}")
print(f"Three spins 1/2: trace of the normalized projector integral = "
      f"{np.trace(full_space).real:.6f}, full dimension = {len(full_space)}")
print("all tests passed")
```

Printed output:

```
Squared overlap at separation 30 deg (dimensionless):
  j =  0.5: from states 0.933013, Gaussian 0.933757
  j =  1.5: from states 0.812199, Gaussian 0.814145
  j = 10.0: from states 0.249891, Gaussian 0.253909
  j = 50.0: from states 0.000974, Gaussian 0.001055
Small triangle, j = 1.5:
  n1.n2 = 0.500000, squared overlap = 0.421875
  n2.n3 = -0.433013, squared overlap = 0.022784
  n3.n1 = 0.000000, squared overlap = 0.125000
  D = 1.066987, V = 0.750000 (dimensionless)
  solid angle by quadrature = 1.225358 sr
  2 atan2(V, D) = 1.225358 sr
  2 arctan(V/D), principal value = 1.225358 sr
  j*Omega = 1.838036 rad
  triple product = -0.009153 +0.033432 i
  modulus = 0.034663
  phase in (-pi, pi] = 1.838036 rad
  with principal arctan = -0.009153 +0.033432 i
Large triangle, j = 1.5:
  n1.n2 = -0.454769, squared overlap = 0.020261
  n2.n3 = -0.454769, squared overlap = 0.020261
  n3.n1 = -0.454769, squared overlap = 0.020261
  D = -0.364308, V = 0.437547 (dimensionless)
  solid angle by quadrature = 4.530221 sr
  2 atan2(V, D) = 4.530221 sr
  2 arctan(V/D), principal value = -1.752964 sr
  j*Omega = 6.795331 rad
  triple product = 0.002514 +0.001413 i
  modulus = 0.002884
  phase in (-pi, pi] = 0.512146 rad
  with principal arctan = -0.002514 -0.001413 i
Integral of |n><n| over the sphere, j = 1.5:
  diagonal elements = 3.141593, 3.141593, 3.141593, 3.141593
  largest off-diagonal element below 1e-11: True
  4 pi/(2j+1) = 3.141593
Three spins 1/2: trace of the normalized projector integral = 4.000000, full dimension = 8
all tests passed
```
